# Why a Mean Site Energy Underestimates Dilute Dopant Segregation: test program

```python
# RESULT UNDER TEST
# For dilute interface sites with energies E_i, the total occupancy
# z*sum(exp(-E_i/kT)) is at least N*z*exp(-mean(E)/kT).
# With single occupancy this is guaranteed if every site is at most half full;
# for symmetric energies it reverses when the mean-energy site is over half full.
# Symbols: E segregation energy (eV, negative = binding), kT thermal energy (eV),
# x bulk dopant site fraction, z = x/(1-x), theta occupancy per interface site,
# ratio = (occupancy with the spread)/(occupancy with the mean energy).
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

kB = const.k / const.e
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(4)


def occupancy(E, z, kT):
    w = z * np.exp(-np.asarray(E, dtype=float) / kT)
    return w / (1 + w)


# Model inputs
lattice = 5.43                 # angstrom, silicon
conc = 5e18                    # dopants per cm3
T = 1073.0                     # K
E = np.array([-0.55, -0.45, -0.35, -0.25, -0.15, -0.05])
depth_nm = 30.0                # silicon layer supplying dopants
d = 3.0                        # angstrom, dopant plane to silicide
eps = 11.7                     # relative permittivity of silicon
D0, Ea, anneal = 1.0, 3.5, 60.0  # cm2/s, eV, s: rough diffusion values

kT = kB * T
Em = E.mean()
sigma = E.std()
n_bulk = 8 / (lattice * 1e-8) ** 3
n_site = 2 / (lattice * 1e-8) ** 2
x = conc / n_bulk
z = x / (1 - x)

# Isotherm from exact counting of dopants on bulk and interface sites
M = 10**8
N = round(x * M)
total_weight, filled = 0.0, np.zeros(len(E))
for state in itertools.product((0, 1), repeat=len(E)):
    s = np.array(state)
    weight = np.exp(-(s @ E) / kT)
    for j in range(int(s.sum())):
        weight *= (N - j) / (M - N + 1 + j)
    total_weight += weight
    filled += weight * s
counted = filled / total_weight
theta_sites = occupancy(E, z, kT)
assert np.allclose(counted, theta_sites, rtol=1e-3)  # finite N: error about 1/N

# Dilute inequality, also with site-dependent entropy (free energies g)
for _ in range(2000):
    e = rng.normal(-0.3, 0.15, rng.integers(2, 12))
    entropy = rng.normal(0, 1, len(e))
    g = e - kT * entropy
    assert np.exp(-e / kT).mean() > np.exp(-e.mean() / kT)
    assert np.exp(-g / kT).mean() > np.exp(-g.mean() / kT)
dil_sites = z * np.exp(-E / kT)
dil_spread = dil_sites.mean()
dil_mean = z * np.exp(-Em / kT)
R = dil_spread / dil_mean
assert np.isclose(R, np.cosh((E - Em) / kT).mean(), rtol=1e-12)
assert abs(counted.mean() / dil_spread - 1) < 0.05   # example is nearly dilute

# Dilute limit: effective energy and the energy read from a temperature slope
E_eff = Em - kT * np.log(R)
assert np.isclose(z * np.exp(-E_eff / kT), dil_spread, rtol=1e-12)
beta, h = 1 / kT, 1e-4
log_avg = lambda b: np.log(np.exp(-b * E).mean())
E_slope = -(log_avg(beta + h) - log_avg(beta - h)) / (2 * h)
weighted = (E * dil_sites).sum() / dil_sites.sum()
assert abs(E_slope - weighted) < 1e-7

# Gaussian spread of the same standard deviation, by quadrature
gauss = lambda e: np.exp(-(e - Em)**2 / (2 * sigma**2)) / (sigma * np.sqrt(2*np.pi))
lo, hi = Em - 12 * sigma, Em + 12 * sigma
peak = Em - sigma**2 / kT
R_gauss = quad(lambda e: gauss(e) * np.exp(-(e - Em) / kT), lo, hi,
               points=[peak, Em], limit=200)[0]
assert np.isclose(R_gauss, np.exp(sigma**2 / (2 * kT**2)), rtol=1e-8)
grid = np.linspace(lo, hi, 40001)
grid_peak = grid[np.argmax(gauss(grid) * np.exp(-(grid - Em) / kT))]
assert abs(grid_peak - peak) < 2 * (grid[1] - grid[0])
gauss_excl = quad(lambda e: gauss(e) * occupancy(e, z, kT), lo, hi,
                  points=[peak, Em], limit=200)[0]
R_gauss_excl = gauss_excl / occupancy(Em, z, kT)

# Curvature of the isotherm and the exact gap for a symmetric pair
a, t, y, tau = sp.symbols("a t y tau", positive=True)
f = 1 / (1 + sp.exp(y / tau))
assert sp.simplify(sp.diff(f, y, 2) - f * (1-f) * (1-2*f) / tau**2) == 0
c = (t + 1 / t) / 2
pair_gap = (1 / (1 + a*t) + 1 / (1 + a/t)) / 2 - 1 / (1 + a)
formula = a * (a-1) * (c-1) / ((1+a) * (1 + 2*a*c + a**2))
assert sp.simplify(pair_gap - formula) == 0

# Every site at most half full is sufficient; a half-full mean alone is not
for _ in range(2000):
    u = rng.exponential(2.0, rng.integers(2, 12))
    assert occupancy(u, 1, 1).mean() >= occupancy(u.mean(), 1, 1)
u_mean = np.log(1.5)
skew = np.array([u_mean - 18] + [u_mean + 2] * 9)
skew_true = occupancy(skew, 1, 1).mean()
skew_mean = float(occupancy(skew.mean(), 1, 1))
assert skew_mean < 0.5 and skew_true < skew_mean

# Temperature at which the comparison reverses, if equilibrium were kept
def gap_at(temp):
    return occupancy(E, z, kB*temp).mean() - occupancy(Em, z, kB*temp)


T_cross = brentq(gap_at, 300, T)
assert np.isclose(T_cross, Em / (kB * np.log(z)), rtol=1e-8)
assert gap_at(300) < 0 < gap_at(T)

# Repulsion: charge-plus-image pair potential in eV, separations in angstrom
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10


def pair_energy(r):
    s = np.sqrt(r*r + 4*d*d)
    return coulomb / eps * 4*d*d / (r * s * (r + s))


n_A = n_site * 1e-16
U = 4*np.pi * (n_A * bohr**2) * (d / bohr) / eps * hartree


def plane_integral(func):
    g = lambda r: 2 * np.pi * r * func(r)
    return quad(g, 1e-9, 20)[0] + quad(g, 20, np.inf)[0]


assert np.isclose(n_A * plane_integral(pair_energy), U, rtol=1e-6)
U_virial = n_A * kT * plane_integral(lambda r: -np.expm1(-pair_energy(r) / kT))
assert 0 < U_virial < U


# Self-consistent occupancy with repulsion and a finite dopant supply
def solve(energies, strength, supply, kT=kT):
    energies = np.atleast_1d(energies)

    def residual(th):
        left = max(x - th / supply, 0.0)
        return th - occupancy(energies + strength*th, left/(1-left), kT).mean()
    return brentq(residual, 0.0, min(1.0, x * supply), xtol=1e-14)


supply = depth_nm * 1e-7 * n_bulk / n_site
for _ in range(200):
    e = kT * np.log(z) + kT * rng.exponential(3.0, 6)
    strength, amount = rng.uniform(0, 4), rng.uniform(20, 2000)
    assert solve(e, strength, amount) >= solve(e.mean(), strength, amount) - 1e-12

cases = {"exclusion only": (0.0, np.inf),
         "exclusion + repulsion": (U, np.inf),
         "exclusion + finite supply": (0.0, supply),
         "all three": (U, supply)}
solved = {k: (solve(E, *v), solve(Em, *v)) for k, v in cases.items()}
assert np.isclose(solved["exclusion only"][0], theta_sites.mean(), rtol=1e-9)
assert all(p > q for p, q in solved.values())

# Other neglected effects
site_entropy = (E - Em) / (E.max() - E.min())   # in kB, deepest site lowest
R_entropy = np.exp(-E/kT + site_entropy).mean() / np.exp(-Em/kT)
R_deeper = occupancy(E-0.1, z, kT).mean() / occupancy(Em-0.1, z, kT)
diff_length = np.sqrt(D0 * np.exp(-Ea / kT) * anneal) * 1e7
bond = lattice * np.sqrt(3) / 4 * 1e-8
log_hop = np.log10(bond**2 / (6 * D0)) + Ea / (kB * T_cross) / np.log(10)

print(f"Lattice constant: {lattice:.2f} angstrom")
print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Dopant concentration: {conc:.2e} cm^-3")
print(f"Bulk site density: {n_bulk:.3e} cm^-3")
print(f"Interface site density: {n_site:.3e} cm^-2")
print(f"Bulk site fraction x: {x:.4e}")
print(f"Mean energy: {Em:.3f} eV; standard deviation: {sigma:.4f} eV")
print("Site energy (eV), dilute theta, theta with exclusion, share of dilute total")
for e, q, th in zip(E, dil_sites, theta_sites):
    print(f"  {e:.2f}  {q:.5f}  {th:.5f}  {q / dil_sites.sum():.4f}")
print(f"Dilute occupancy per site, spread: {dil_spread:.5f}")
print(f"Dilute occupancy per site, mean energy: {dil_mean:.5f}")
print(f"Dilute ratio R: {R:.4f}")
print(f"Dilute areal density, spread: {dil_spread*n_site:.3e} cm^-2")
print(f"Dilute areal density, mean energy: {dil_mean*n_site:.3e} cm^-2")
print(f"Effective energy: {E_eff:.4f} eV = {E_eff/hartree:.6f} hartree")
print(f"Energy from temperature slope, dilute limit: {E_slope:.4f} eV")
print(f"Gaussian of same width, dilute ratio: {R_gauss:.4f}")
print(f"Gaussian, ratio with exclusion: {R_gauss_excl:.4f}")
print(f"Gaussian, energy of dominant sites: {peak:.4f} eV")
print(f"Theta with exclusion at that energy: {occupancy(peak, z, kT):.4f}")
print(f"Skewed set, theta at mean energy: {skew_mean:.4f}")
print(f"Skewed set, true mean theta: {skew_true:.4f}")
print(f"Dopant plane distance: {d:.1f} angstrom; permittivity: {eps:.1f}")
print(f"Mean-field repulsion per unit theta: {U:.4f} eV")
print(f"Second-virial repulsion per unit theta: {U_virial:.4f} eV")
print(f"Supply depth: {depth_nm:.0f} nm; supply: {conc*depth_nm*1e-7:.2e} cm^-2")
print("Case: theta with spread, theta with mean energy, ratio")
for name, (p, q) in solved.items():
    print(f"  {name}: {p:.5f}, {q:.5f}, {p/q:.4f}")
p, q = solved["all three"]
print(f"Potential step, all three, spread: {U*p:.4f} V")
print(f"Potential step, all three, mean energy: {U*q:.4f} V")
print(f"Dilute ratio with 1 kB entropy range: {R_entropy:.4f}")
print(f"Ratio with exclusion, all sites 0.10 eV deeper: {R_deeper:.4f}")
print(f"Diffusion inputs: {D0:.1f} cm^2/s, {Ea:.1f} eV, {anneal:.0f} s")
print(f"Diffusion length in silicon at anneal: {diff_length:.3f} nm")
print(f"Reversal temperature at equilibrium: {T_cross:.1f} K")
print(f"log10 of hop time in seconds there: {log_hop:.1f}")
print(f"Equilibrium theta at 300 K, spread: {occupancy(E, z, kB*300).mean():.4f}")
print(f"Equilibrium theta at 300 K, mean energy: {occupancy(Em, z, kB*300):.4f}")
print("all assertions hold")
```

Printed output:

```
Lattice constant: 5.43 angstrom
Temperature: 1073 K; kT: 0.09246 eV
Dopant concentration: 5.00e+18 cm^-3
Bulk site density: 4.997e+22 cm^-3
Interface site density: 6.783e+14 cm^-2
Bulk site fraction x: 1.0006e-04
Mean energy: -0.300 eV; standard deviation: 0.1708 eV
Site energy (eV), dilute theta, theta with exclusion, share of dilute total
  -0.55  0.03834  0.03692  0.6619
  -0.45  0.01300  0.01283  0.2244
  -0.35  0.00441  0.00439  0.0761
  -0.25  0.00149  0.00149  0.0258
  -0.15  0.00051  0.00051  0.0088
  -0.05  0.00017  0.00017  0.0030
Dilute occupancy per site, spread: 0.00965
Dilute occupancy per site, mean energy: 0.00257
Dilute ratio R: 3.7607
Dilute areal density, spread: 6.548e+12 cm^-2
Dilute areal density, mean energy: 1.741e+12 cm^-2
Effective energy: -0.4225 eV = -0.015526 hartree
Energy from temperature slope, dilute limit: -0.4996 eV
Gaussian of same width, dilute ratio: 5.5054
Gaussian, ratio with exclusion: 4.6528
Gaussian, energy of dominant sites: -0.6154 eV
Theta with exclusion at that energy: 0.0722
Skewed set, theta at mean energy: 0.4000
Skewed set, true mean theta: 0.1745
Dopant plane distance: 3.0 angstrom; permittivity: 11.7
Mean-field repulsion per unit theta: 3.1472 eV
Second-virial repulsion per unit theta: 1.7402 eV
Supply depth: 30 nm; supply: 1.50e+13 cm^-2
Case: theta with spread, theta with mean energy, ratio
  exclusion only: 0.00939, 0.00256, 3.6659
  exclusion + repulsion: 0.00735, 0.00236, 3.1117
  exclusion + finite supply: 0.00663, 0.00230, 2.8876
  all three: 0.00576, 0.00215, 2.6823
Potential step, all three, spread: 0.0181 V
Potential step, all three, mean energy: 0.0068 V
Dilute ratio with 1 kB entropy range: 2.5642
Ratio with exclusion, all sites 0.10 eV deeper: 3.4988
Diffusion inputs: 1.0 cm^2/s, 3.5 eV, 60 s
Diffusion length in silicon at anneal: 0.467 nm
Reversal temperature at equilibrium: 378.0 K
log10 of hop time in seconds there: 30.6
Equilibrium theta at 300 K, spread: 0.6054
Equilibrium theta at 300 K, mean energy: 0.9164
all assertions hold
```
